# Preferential boosting when the channel capacitance changes during the read step

## 1. The result and the assumption

A storage node floats during a read. The read line steps by $D$.

- Node shift: $\Delta V = kD$, with $k = C_c/(C_c+C_{rest})$.
- $C_c$: capacitance from node to read line. $C_{rest}$: capacitance from node to all other conductors. Both are taken in the stored state.
- Separation of one and zero during the read:

$$S = (V_1-V_0) + (k_1-k_0)D .$$

For a PMOS storage device the low node voltage, the zero, creates the channel. Hence $k_0>k_1$ in the cell below. A falling line has $D<0$, so $(k_1-k_0)D>0$: the zero is pulled down further than the one, and the separation grows.

**Assumption examined:** $k_0$ keeps its starting value throughout the step. The falling line removes channel charge at its own end of the device, so $k_0$ falls while the line moves.

## 2. Model and conventions

The gate of the PMOS device is the storage node. One channel end is the read line, the other the bit line.

- Node voltage $V$, line voltage $L$. The line starts at the high level $V_H$ and ends at $V_H-d$, so $D=-d$ with $d>0$.
- The bit line is held at $V_H$ during the step.
- The write device passes no charge, so the node charge is conserved.
- $T>0$ is the magnitude of the threshold voltage.
- $C$: gate-to-channel capacitance of the full channel. $C_o$: fixed overlap capacitance from node to read line. $C_r$: fixed capacitance from node to held conductors, including the bit-line overlap.
- The body is thin and undoped and adds no charge of its own. The channel is long, the mobility constant, the current pure drift. The step is slow enough for the channel to stay in its steady state.

Two sums recur:

$$C_1=C_o+C_r,\qquad C_\Sigma=C_o+C_r+C .$$

**Numbers of the model cell.** All are assumed values.

| Quantity | Value |
|---|---|
| High level $V_H$ | 1.0 V |
| Stored one $V_1$ | 0.9 V |
| Stored zero $V_0$ | 0.1 V |
| Full read step $d$ | 1.0 V |
| Threshold magnitude $T$ | 0.4 V |
| Channel capacitance $C$ | 0.4 fF |
| Line overlap $C_o$ | 0.05 fF |
| Fixed remainder $C_r$ | 0.6 fF |

## 3. Where the assumption enters

Let $Q(V,L)$ be the node charge. Define

$$C_c=-\frac{\partial Q}{\partial L},\qquad C_c+C_{rest}=\frac{\partial Q}{\partial V}.$$

Conservation, $dQ=0$, gives $dV=k\,dL$ at each point of the step. Therefore

$$\Delta V=\int_{V_H}^{V_H-d}k\,dL .$$

The result of section 1 follows on replacing $k$ by its value at the start. This replacement is the assumption.

**State one.** The channel is empty, and $Q=C_o(V-L)+C_rV$ up to a constant. Hence

$$k_1=\frac{C_o}{C_1},$$

which does not depend on $L$. The assumption holds here as long as the channel stays empty. The bit-line end is the first to fill, which gives the condition

$$k_1d<V_1+T-V_H .$$

For the full step the left side is 76.9 mV and the right side 300 mV. The condition is met.

**State zero.** The channel is filled, and its charge depends on the voltages at both ends. Here the assumption has to be replaced.

## 4. Charge of the channel in state zero

Define the overdrives at the two ends:

$$a=V_H-V-T\ \text{(bit line)},\qquad b=L-V-T\ \text{(read line)}.$$

At position $y$ along the channel the local overdrive is $u(y)$, running from $a$ to $b$. The sheet charge is proportional to $u$, and the drift current to $-u\,du/dy$. The current is the same at every $y$, so $dy\propto -u\,du$. The mean overdrive is

$$f(a,b)=\frac{\int_b^a u^2\,du}{\int_b^a u\,du}=\frac{2}{3}\,\frac{a^2+ab+b^2}{a+b}.$$

The channel holds the hole charge $Cf$, and the gate carries $-Cf$ opposite to it.

Write $m=(a+b)/2$ for the average of the end values. The difference is $a-b=V_H-L=d$, in which the node voltage cancels. Substitution gives

$$f=m+\frac{1}{12}\,\frac{d^2}{m}. \tag{1}$$

**Start of the step.** Here $a=b=A$, with

$$A=V_H-V_0-T,$$

which is 500 mV in the model cell. By symmetry $\partial f/\partial a=\partial f/\partial b=\tfrac12$. Half of the channel capacitance belongs to the read line and half to the bit line:

$$C_c=C_o+\tfrac12C,\qquad C_{rest}=C_r+\tfrac12C,\qquad k_0=\frac{C_o+C/2}{C_\Sigma}.$$

The bit-line half counts in $C_{rest}$, so $C_{rest}$ differs between the two states. The model cell has $k_0=$ 0.238 and $k_1=$ 0.0769.

The difference of the two factors simplifies to

$$k_0-k_1=\frac{C}{C_\Sigma}\left(\frac12-k_1\right). \tag{2}$$

It is positive for $k_1<\tfrac12$, that is, for $C_o<C_r$. This inequality is a premise from here on.

## 5. The first correction

Let $s=-\Delta V$ be the downward shift of the zero. Then $a=A+s$ and $b=A+s-d$. Equating the node charge before and after the step gives

$$C_1s=C_od+C(A-f). \tag{3}$$

Insert (1) with $m=A+s-d/2$ and collect $s$:

$$s=k_0d-\frac{1}{12}\,\frac{C}{C_\Sigma}\,\frac{d^2}{A+s-d/2}. \tag{4}$$

This holds while $b\ge0$. To second order in $d$ the denominator $A+s-d/2$ becomes $A$:

$$\boxed{\,s\simeq k_0d-\frac{1}{12}\,\frac{C}{C_\Sigma}\,\frac{d^2}{A}\,}$$

The first term is the original result. The second is the first correction.

**Effect on the separation.** Let $G=s-k_1d$ be the growth of the separation, the boost. Then

$$G\simeq(k_0-k_1)d-\frac{1}{12}\,\frac{C}{C_\Sigma}\,\frac{d^2}{A}.$$

**Sign.** In terms of $D$ the correction to the separation is $-\tfrac{1}{12}\,CD^2/(AC_\Sigma)$. It is even in $D$. For a falling line it reduces the gain. For a rising line it adds to the loss.

**Relative size.** Divide the correction by the linear boost and use (2):

$$\epsilon=\frac{1}{6}\,\frac{d}{A(1-2k_1)}. \tag{5}$$

The channel capacitance $C$ has cancelled. A larger channel raises the linear boost and its correction in the same proportion. The condition for a small correction is $\epsilon\ll1$: the step has to be small against a multiple of the overdrive of the stored zero.

**Closed form before pinch-off.** Equation (4) is quadratic in $m$. With $m_0=A-(\tfrac12-k_0)d$,

$$m=\frac12\left[m_0+\sqrt{m_0^2-\frac{C}{C_\Sigma}\frac{d^2}{3}}\right],\qquad s=m-A+\frac d2 .$$

The plus sign is the root that tends to $A$ for $d\to0$.

## 6. Beyond pinch-off

The overdrive $b$ reaches zero at a finite step. From then on the read-line end of the channel is empty. Set $b=0$ in $f$ and neglect the shortening of the channel, as a further premise of the model:

$$f=\tfrac23a=\tfrac23(A+s).$$

Equation (3) becomes linear in $s$:

$$s=\frac{C_od+CA/3}{C_1+2C/3}. \tag{6}$$

The step at which this regime starts follows from $s=d-A$:

$$d_p=A\,\frac{C_\Sigma}{C_r+2C/3}.$$

The model cell has $d_p=$ 606 mV. The full step exceeds this, so the setting requires (6). The quadratic correction alone does not suffice.

Subtracting $k_1d$ from (6) gives the boost beyond pinch-off:

$$\boxed{\,G=\frac{C}{3}\,\frac{A-2k_1d}{C_1+2C/3}\,}\tag{7}$$

The slope in $d$ is negative. After pinch-off, a deeper step *lowers* the boost. The reason can be read from (6): the zero now follows the line with the factor $C_o/(C_1+2C/3)$, which is smaller than $k_1=C_o/C_1$. The remaining channel charge ties the node to the bit line and no longer to the read line.

## 7. Size in the model cell

Shift of the zero, in mV:

| Step $d$ | Constant $k_0$ | With first correction | Full charge balance |
|---|---|---|---|
| 0.2 V | 47.6 | 45.1 | 44.8 |
| 0.4 V | 95.2 | 85.1 | 81.9 |
| 1.0 V | 238 | 175 (extrapolated) | 127 |

Boost of the separation, in mV:

| Step $d$ | Constant $k_0$ | Full charge balance | Part of the boost lost |
|---|---|---|---|
| 0.2 V | 32.2 | 29.4 | 8.86 % |
| 0.4 V | 64.5 | 51.2 | 20.6 % |
| 1.0 V | 161 | 50.3 | 68.8 % |

The first two rows use the closed form of section 5, the third uses (6) and (7).

**Reading the tables.**

- At the full step the first correction is 63.5 mV, and (5) gives $\epsilon=$ 0.394. The complete reduction is 111 mV.
- The complete reduction is the larger of the two. Before pinch-off the reason is visible in (4): from $s\le k_0d$ and $k_0<\tfrac12$ follows $A+s-d/2<A$, so the denominator is smaller than in the first correction.
- The step of 0.4 V yields more boost than the full step.
- The separation during the full-step read is 850 mV. Constant $k_0$ would give 961 mV. The stored separation is 800 mV.

The sign of the original result survives at the full step. Its magnitude does not.

## 8. A bound from charge alone

Rearranging (3) gives a statement about the boost without any expansion:

$$G=\frac{C(A-f)}{C_1}. \tag{8}$$

The boost is the charge that the channel loses, divided by the fixed capacitance of the node.

From $a^2+ab+b^2\ge a(a+b)$ follows $f\ge\tfrac23a$. Since the zero moves down, $a>A$. Hence

$$G<\frac{CA}{3C_1}.$$

For the model cell the bound is 103 mV. The boost from constant $k_0$ at the full step, 161 mV, lies above it. It would require more charge than the channel can release while the bit line keeps the other end filled.

**Account for the full step.**

- Channel charge before the step: $CA=$ 200 aC.
- Channel charge after it: $\tfrac23C(A+s)=$ 167 aC.
- The difference divided by $C_1$: 50.3 mV, equal to the boost from (7).

## 9. The step with the largest boost

With constant $k_0$ the boost grows with $d$ without limit. With the changing channel it has a maximum. The slope of $G$ is $k-k_1$, where $k$ is the momentary factor in state zero:

$$k=\frac{C_o+Cf_b}{C_1+C(f_a+f_b)},\qquad f_a=\frac{\partial f}{\partial a},\quad f_b=\frac{\partial f}{\partial b}.$$

Setting $k=k_1$ leaves $f_b/(f_a+f_b)=k_1$. With $r=b/a$ and

$$f_b=\frac23\,\frac{2ab+b^2}{(a+b)^2},\qquad f_a=\frac23\,\frac{a^2+2ab}{(a+b)^2},$$

the condition reads

$$\frac{2r+r^2}{1+4r+r^2}=k_1 .$$

The left side rises from 0 at $r=0$ to $\tfrac12$ at $r=1$. During the step $r$ falls from 1 to 0, because $0<k<1$ makes $a$ rise and $b$ fall. For $k_1<\tfrac12$ there is one solution:

$$r_*=\frac{\sqrt{1-3k_1+3k_1^2}-1+2k_1}{1-k_1}.$$

The slope of $G$ is positive before this point and negative after it, also beyond pinch-off by (7). The point is the maximum.

The step follows from (3) with $b=r_*a$, $d=(1-r_*)a$ and $f=\varphi a$:

$$\varphi=\frac23\,\frac{1+r_*+r_*^2}{1+r_*},\qquad a_*=\frac{AC_\Sigma}{C_r+r_*C_o+C\varphi},\qquad d_*=(1-r_*)a_* .$$

The model cell has $r_*=$ 0.0444, $d_*=$ 577 mV and a largest boost of 59.5 mV. The maximum lies before pinch-off, since $r_*>0$.

## 10. Consequence for a decayed zero

Let leakage raise the stored zero by a small amount $\delta$ before the read. Then $A$ falls by $\delta$. With constant $k_0$ the boost stays the same and the read separation falls by $\delta$.

Equation (7) gives a further loss. Beyond pinch-off,

$$\frac{\partial G}{\partial A}=\frac{C}{3C_1+2C},\qquad \delta S=-\delta\left(1+\frac{C}{3C_1+2C}\right).$$

For an assumed drift of 50 mV the read separation of the model cell falls by 57.3 mV. Pinch-off still occurs within the full step, because $d_p$ is proportional to $A$ and falls with it.

## 11. Summary

- The assumption enters when $\int k\,dL$ is replaced by $k_0D$.
- State one satisfies it while its channel stays empty. State zero does not.
- First correction to the boost: $-\tfrac{1}{12}\,Cd^2/(AC_\Sigma)$, a fraction $\tfrac{1}{6}\,d/[A(1-2k_1)]$ of the linear boost.
- Beyond $d_p$ the boost is given by (7) and decreases with the depth of the step.
- In the model cell the full step loses 68.8 % of the boost that constant $k_0$ predicts.